**Flat polar band, weakly coupled layers and abrupt walls: numerical test**

The program tests a chain of polar layers with energy $E/U=\sum(1-s_n^2)^2+\rho\sum(s_{n+1}-s_n)^2$. Here $s_n$ is the layer amplitude relative to the polar state, $U$ is the one-layer barrier per lateral cell, and $\rho$ is the relative rise of the squared phonon frequency from zone centre to zone edge. It asserts that finite-difference phonon bands reproduce $\rho$, that band width bounds the interlayer couplings, and that Newton solutions agree with the small-$\rho$ formulas for wall energy, barriers and switching fields. It also asserts the closed form and growth rate of the gradient series, and the recovery of continuum theory for a strongly dispersive band. For rough hafnia-like inputs with $\rho=0.051$, the wall costs 0.079 eV per cell, while continuum theory gives 0.240 eV. Successive gradient terms eventually double in size, because $\rho$ is half the convergence limit $1/\pi^2$. A counterexample with purely quartic coupling has a flat band but a costly wall that is no longer abrupt, so the conclusion requires interlayer coupling that is nearly harmonic, as well as short-ranged.

## Verification by program

```python
# RESULT UNDER TEST: if the polar phonon band is flat relative to the on-site
# stiffness, and interlayer coupling is harmonic and short-ranged, polar layers are nearly
# independent, walls are abrupt and the gradient expansion diverges.
# Symbols: s = layer amplitude / its value in the polar state;
# U = barrier of one layer per lateral cell; rho = (edge/centre frequency)^2 - 1;
# energy/U = sum (1-s^2)^2 + rho * sum (difference of neighbouring s)^2;
# a = layer spacing; delta = a*sqrt(rho) = width parameter of continuum wall;
# p = dipole of one cell; field variable = p * electric field / U.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize


def energy(s, rho, quartic=0.0, ring=False):
    diff = np.roll(s, -1) - s if ring else np.diff(s)
    return (np.sum((1 - s**2)**2) + rho * np.sum(diff**2)
            + quartic * np.sum((diff / 2)**4))


def gradient(s, rho, field):
    g = -4 * s * (1 - s**2) - field
    diff = np.diff(s)
    g[:-1] -= 2 * rho * diff
    g[1:] += 2 * rho * diff
    return g


def hessian(s, rho):
    n = len(s)
    lap = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    return np.diag(-4 + 12 * s**2) + 2 * rho * lap


def stationary(start, rho, field=0.0, odd=False):
    """Newton search; odd=True stays among antisymmetric profiles."""
    s = np.array(start, dtype=float)
    n = len(s)
    # this addition acts only on even displacements, so odd steps are unchanged
    guard = np.eye(n) + np.eye(n)[::-1] if odd else np.zeros((n, n))
    for _ in range(80):
        step = np.linalg.solve(hessian(s, rho) + guard, -gradient(s, rho, field))
        if odd:
            step = (step - step[::-1]) / 2
        s = s + step
        if np.max(np.abs(step)) < 1e-10:
            return s
    return None


def wall(rho, on_layer=False):
    n = 121 if on_layer else 120
    x = np.arange(n) - (n - 1) / 2
    s = stationary(np.tanh(x / math.sqrt(rho)), rho, odd=True)
    assert s is not None and s[-1] > 0.99 and s[0] < -0.99
    return x, s


def largest_static_field(start, rho):
    """Raise the field until the stable state connected to start disappears."""
    s, field, step = stationary(start, rho), 0.0, 0.1
    while step > 1e-9:
        trial = stationary(s, rho, field + step)
        if (trial is not None and np.max(np.abs(trial - s)) < 0.5
                and np.linalg.eigvalsh(hessian(trial, rho))[0] > 0):
            s, field = trial, field + step
        else:
            step /= 2
    return field


def ring_band(level, rho, quartic=0.0, n=8, h=1e-3):
    """Stiffness eigenvalues from finite differences of the energy."""
    unit = np.eye(n) * h
    base = np.full(n, float(level))
    mat = np.zeros((n, n))
    for i in range(n):
        for j in range(n):
            for si in (1, -1):
                for sj in (1, -1):
                    mat[i, j] += si * sj * energy(
                        base + si * unit[i] + sj * unit[j], rho, quartic, True)
    return np.linalg.eigvalsh(mat / (4 * h * h))


# Rough hafnia-like inputs
f_centre, f_edge = 6.00e12, 6.15e12
spacing = lateral = 0.5e-9
polarization = 0.50
barrier_eV = 0.40
temperature = 300.0
film = 10e-9
screening = 0.01e-9
eps_background, eps_optical = 20.0, 4.5
breakdown = 5e8
active_mass = 4 * 16 * const.atomic_mass
rho = (f_edge / f_centre)**2 - 1
U = barrier_eV * const.e
area = lateral**2
p = polarization * area * spacing

# Band and relative flatness
polar, nonpolar = ring_band(1, rho), ring_band(0, rho)
assert abs(polar[0] - 8) < 1e-4 and abs(polar[-1] / polar[0] - 1 - rho) < 1e-4
assert abs(nonpolar[0] + 4) < 1e-4
assert abs(nonpolar[-1] - nonpolar[0] - 8 * rho) < 1e-4

# Band width bounds every interlayer coupling
q = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
rng = np.random.default_rng(4)
waves = np.array([np.cos(r * q) for r in range(1, 7)])
worst = 0.0
for _ in range(300):
    band = rng.normal(size=6) @ waves
    couplings = waves @ band / len(q)
    worst = max(worst, np.max(np.abs(couplings)) * np.pi / np.ptp(band))
assert worst <= 1 + 1e-3
square = np.sign(np.cos(q))
assert abs(np.mean(square * np.cos(q)) * np.pi / np.ptp(square) - 1) < 1e-3


def layer_energies(r):
    e_wall = energy(wall(r)[1], r)
    e_saddle = energy(wall(r, True)[1], r)
    one, seed = np.ones(21), np.ones(21)
    one[10], seed[10] = -1, 0
    e_one = energy(stationary(one, r), r)
    e_seed = energy(stationary(seed, r), r)
    return e_wall, e_saddle - e_wall, e_one, e_seed


# Weak-coupling energies, checked through second order
small = 0.01
formulas = (4*small - 2*small**2, 1 - 2*small + 1.5*small**2,
            8*small - 6*small**2, 1 + 2*small + 1.5*small**2)
for found, expected in zip(layer_energies(small), formulas):
    assert abs(found - expected) < 10 * small**3

# Wall of the example: stability, abruptness and tail
x, s = wall(rho)
first = s[60:64]
assert np.linalg.eigvalsh(hessian(s, rho))[0] > 0
saddle_modes = np.linalg.eigvalsh(hessian(wall(rho, True)[1], rho))
assert np.sum(saddle_modes < 0) == 1
assert abs((1 - first[0]) - rho / 2) < 2 * rho**2
tail = 1 + 2 / rho - math.sqrt((1 + 2 / rho)**2 - 1)
assert abs((1 - first[2]) / (1 - first[1]) / tail - 1) < 0.01
e_wall, e_step, e_one, e_seed = layer_energies(rho)

# Fields at which a wall advances and a uniform domain reverses
spinodal = 8 / (3 * math.sqrt(3))
abrupt = np.where(np.arange(16) < 8, -1.0, 1.0)
for r in (0.01, 0.0025):
    law = spinodal - 2 * math.sqrt(3) * r + math.sqrt(2) * r**1.5
    assert abs(largest_static_field(abrupt, r) - law) < 2 * r**2
uniform_field = largest_static_field(-np.ones(12), rho)
assert abs(uniform_field - spinodal) < 1e-6
wall_field = largest_static_field(abrupt, rho)

# Dispersive soft-mode case, where continuum theory must work
soft_centre, soft_edge = 1.0e12, 4.5e12
rho_soft = (soft_edge / soft_centre)**2 - 1
xs, ss = wall(rho_soft)
soft_ratio = energy(ss, rho_soft) / (8 / 3 * math.sqrt(rho_soft))
assert np.max(np.abs(ss - np.tanh(xs / math.sqrt(rho_soft)))) < 0.01
assert abs(soft_ratio - 1 + 1 / (30 * rho_soft)) < 0.03 / rho_soft**2
assert abs(energy(wall(rho_soft, True)[1], rho_soft)
           - energy(ss, rho_soft)) < 1e-9

# Gradient series of the continuum profile, from its actual derivatives
t = sp.symbols("t")
kernel = sp.Poly(1 - t**2, t)
derivative = kernel
series = []
for m in range(1, 13):
    integrand = (derivative * derivative).quo(kernel)
    primitive = integrand.integrate()
    square_integral = primitive.eval(1) - primitive.eval(-1)
    series.append(float(2 * (-1)**(m + 1) * square_integral
                        / sp.factorial(2 * m)))
    derivative = derivative.diff() * kernel
c = 1 / math.sqrt(rho)
for shift in (1.0, c):
    direct = quad(lambda y: (math.tanh(y + shift) - math.tanh(y))**2,
                  -30, 30, points=[-shift, 0], limit=300)[0]
    assert abs(direct - 4 * (shift / math.tanh(shift) - 1)) < 1e-7
assert abs(sum(series) - 4 * (1 / math.tanh(1) - 1)) < 1e-9
assert abs(series[-1] / series[-2] * math.pi**2 + 1) < 1e-3
terms = [rho * math.sqrt(rho) * b * c**(2 * (m + 1)) * barrier_eV
         for m, b in enumerate(series)]
coupling_sum = rho * math.sqrt(rho) * direct * barrier_eV
assert abs(terms[-1]) > abs(terms[0])

# Counterexample: anharmonic coupling invisible in the harmonic band
hidden = 5.0
for level, value in ((1, 8), (0, -4)):
    assert np.max(np.abs(ring_band(level, 0, hidden) - value)) < 1e-4
start = np.tanh((np.arange(12) - 5.5) / 0.8)
hidden_wall = minimize(lambda v: energy(v, 0, hidden), start, method="BFGS")
hidden_jump = np.max(np.diff(hidden_wall.x))
assert hidden_jump < 1.4 and hidden_wall.fun > 1

# Coupling of two aligned square planes of in-plane point dipoles, one per cell;
# spreading each dipole over the four moving O atoms nearly removes this coupling
grid = np.arange(-300, 301)
gx, gy = np.meshgrid(grid, grid, indexing="ij")
inside = gx**2 + gy**2 <= 300**2
dipole_sums = []
for distance in (1.0, 2.0):
    r2 = gx[inside]**2 + gy[inside]**2 + distance**2
    real_sum = np.sum(r2**-1.5 - 3 * gx[inside]**2 * r2**-2.5) - np.pi / 300
    wave_sum = 0.0
    for i in range(-4, 5):
        for j in range(-4, 5):
            if i or j:
                g = 2 * np.pi * math.hypot(i, j)
                wave_sum += (2*np.pi * (2*np.pi*i)**2 / g
                             * math.exp(-g * distance))
    assert abs(real_sum - wave_sum) < 2e-5
    dipole_sums.append(wave_sum)

# Sizes of effects outside the model
kT = const.k * temperature
quantum = const.h * f_centre
rms = math.sqrt(quantum / (16 * U) / math.tanh(quantum / (2 * kT)))
u0 = math.sqrt(8 * U / active_mass) / (2 * math.pi * f_centre)
depol = (2 * screening * polarization
         / (const.epsilon_0 * (film + 2 * screening * eps_background)))
dipole_unit = p**2 / (4 * math.pi * const.epsilon_0 * lateral**3)
dipole_shift = -2 * dipole_unit * dipole_sums[0] / eps_optical / const.e
row_cells = film / lateral
to_MVcm = 1e-8

print(f"Band centre, edge: {f_centre/1e12:.2f}, {f_edge/1e12:.2f} THz")
print(f"Relative rise rho: {rho:.5f}")
print(f"Layer spacing, lateral cell: {spacing*1e9:.2f}, {lateral*1e9:.2f} nm")
print(f"Polarization: {polarization*100:.0f} uC/cm2")
print(f"One-layer barrier U: {barrier_eV:.3f} eV per cell")
print(f"Cell dipole p: {p:.3e} C m")
print(f"Polar amplitude u0 (4 O atoms move): {u0*1e9:.4f} nm")
print(f"Implied charge per moving O: {p/(4*u0*const.e):.2f} e")
print(f"Interlayer stiffness J: {2*rho*U/u0**2:.3f} N/m")
print(f"On-site stiffness, polar state: {8*U/u0**2:.2f} N/m")
print(f"Layers 1,2 beside wall, s: {first[0]:.5f}, {first[1]:.6f}")
print(f"Tail factor per layer: {tail:.5f}")
print(f"Continuum delta: {spacing*math.sqrt(rho)*1e9:.4f} nm")
print(f"Lattice wall energy: {e_wall*barrier_eV:.4f} eV per cell")
print(f"Same wall energy: {e_wall*U/area*1e3:.1f} mJ/m2")
print(f"Second-order formula: {(4*rho-2*rho**2)*barrier_eV:.4f} eV per cell")
cont = 8 / 3 * math.sqrt(rho)
print(f"Continuum wall energy: {cont*barrier_eV:.4f} eV per cell")
print(f"Continuum/lattice energy: {cont/e_wall:.3f}")
print(f"Barrier, wall advances: {e_step*barrier_eV:.4f} eV per cell")
print(f"Barrier, layer inside domain: {e_seed*barrier_eV:.4f} eV per cell")
print(f"One reversed layer: {e_one*barrier_eV:.4f} eV per cell")
print(f"Adjacent-wall interaction: {(e_one-2*e_wall)*barrier_eV*1e3:.3f} meV")
print(f"Uniform reversal field: {uniform_field*U/p*to_MVcm:.2f} MV/cm")
print(f"Wall advance field: {wall_field*U/p*to_MVcm:.2f} MV/cm")
print(f"Wall/uniform field ratio: {wall_field/uniform_field:.4f}")
print(f"Convergence limit of rho: {1/math.pi**2:.5f}")
print(f"Growth of successive terms: {1/(math.pi**2*rho):.3f}")
for m in (1, 2, 3, 4, 8, 12):
    print(f"Gradient term {m}: {terms[m-1]:+.4f} eV per cell")
print(f"Unexpanded coupling energy: {coupling_sum:.4f} eV per cell")
for r in (0.2, 1.0, 3.0):
    ew = energy(wall(r)[1], r)
    eb = energy(wall(r, True)[1], r) - ew
    ratio = 8 / 3 * math.sqrt(r) / ew
    print(f"rho {r:.1f}: continuum/lattice {ratio:.4f}, barrier/U {eb:.2e}")
print(f"Soft band: {soft_centre/1e12:.1f} to {soft_edge/1e12:.1f} THz")
print(f"Soft rho, delta/a: {rho_soft:.2f}, {math.sqrt(rho_soft):.2f}")
print(f"Soft lattice/continuum energy: {soft_ratio:.5f}")
print(f"Hidden coupling strength/U: {hidden:.1f}")
print(f"Hidden-coupling wall energy/U: {hidden_wall.fun:.3f}")
print(f"Hidden-coupling largest jump in s: {hidden_jump:.3f}")
print(f"Thermal energy at {temperature:.0f} K: {kT/const.e*1e3:.2f} meV")
print(f"Phonon quantum: {quantum/const.e*1e3:.2f} meV")
print(f"Rms motion of lone cell/u0: {rms:.4f}")
print(f"Film, screening length: {film*1e9:.0f}, {screening*1e9:.2f} nm")
print(f"Background, optical permittivity: {eps_background:.0f}, {eps_optical:.1f}")
print(f"Depolarizing field: {depol*to_MVcm:.2f} MV/cm")
print(f"Depolarizing energy: {p*depol/2/const.e:.4f} eV per cell")
print(f"Wall energy from lumped point dipoles (not a hafnia estimate): {dipole_shift:+.3f} eV per cell")
print(f"Dipole coupling, 2nd/1st plane: {dipole_sums[1]/dipole_sums[0]:.2e}")
print(f"Rough breakdown field: {breakdown*to_MVcm:.1f} MV/cm")
print(f"Row of {row_cells:.0f} cells, barrier/kT: {row_cells*e_step*U/kT:.0f}")
print("every check passed")
```

Running it gives:

```
Band centre, edge: 6.00, 6.15 THz
Relative rise rho: 0.05062
Layer spacing, lateral cell: 0.50, 0.50 nm
Polarization: 50 uC/cm2
One-layer barrier U: 0.400 eV per cell
Cell dipole p: 6.250e-29 C m
Polar amplitude u0 (4 O atoms move): 0.0583 nm
Implied charge per moving O: 1.67 e
Interlayer stiffness J: 1.912 N/m
On-site stiffness, polar state: 151.04 N/m
Layers 1,2 beside wall, s: 0.97469, 0.999687
Tail factor per layer: 0.01235
Continuum delta: 0.1125 nm
Lattice wall energy: 0.0790 eV per cell
Same wall energy: 50.6 mJ/m2
Second-order formula: 0.0789 eV per cell
Continuum wall energy: 0.2400 eV per cell
Continuum/lattice energy: 3.039
Barrier, wall advances: 0.3610 eV per cell
Barrier, layer inside domain: 0.4421 eV per cell
One reversed layer: 0.1558 eV per cell
Adjacent-wall interaction: -2.106 meV
Uniform reversal field: 15.79 MV/cm
Wall advance field: 14.18 MV/cm
Wall/uniform field ratio: 0.8980
Convergence limit of rho: 0.10132
Growth of successive terms: 2.001
Gradient term 1: +0.1200 eV per cell
Gradient term 2: -0.1580 eV per cell
Gradient term 3: +0.2973 eV per cell
Gradient term 4: -0.5872 eV per cell
Gradient term 8: -9.3840 eV per cell
Gradient term 12: -150.5637 eV per cell
Unexpanded coupling energy: 0.0628 eV per cell
rho 0.2: continuum/lattice 1.6472, barrier/U 6.57e-01
rho 1.0: continuum/lattice 1.0609, barrier/U 8.96e-02
rho 3.0: continuum/lattice 1.0119, barrier/U 8.00e-04
Soft band: 1.0 to 4.5 THz
Soft rho, delta/a: 19.25, 4.39
Soft lattice/continuum energy: 0.99826
Hidden coupling strength/U: 5.0
Hidden-coupling wall energy/U: 1.455
Hidden-coupling largest jump in s: 1.095
Thermal energy at 300 K: 25.85 meV
Phonon quantum: 24.81 meV
Rms motion of lone cell/u0: 0.0932
Film, screening length: 10, 0.01 nm
Background, optical permittivity: 20, 4.5
Depolarizing field: 1.09 MV/cm
Depolarizing energy: 0.0212 eV per cell
Wall energy from lumped point dipoles (not a hafnia estimate): -0.128 eV per cell
Dipole coupling, 2nd/1st plane: 1.69e-03
Rough breakdown field: 5.0 MV/cm
Row of 20 cells, barrier/kT: 279
every check passed
```
